**Even-tempered Gaussian expansion of $e^{-r}$: energy convergence as $\exp(-\pi\sqrt{3N})$**

The function $e^{-r}$ equals $\int v(t)\exp(-e^tr^2)\,dt$ with $v=\exp(-t/2-e^{-t}/4)/2\sqrt\pi$, and the trapezoidal rule on $t_k=t_0+kh$, $k=1,\dots,N$, gives an even-tempered basis whose hydrogen ground-state energy error, for $t_0=-\ln(6\pi^2/h)$ and the best step $h$ at that choice, is $\Delta E\simeq2\sqrt{A_0B_0}\,e^{-\pi\Omega_0}$, with $\Omega_0=\sqrt{3(N+\frac12)}$, $A_0=4\pi\Omega_0^3$, $B_0=C(3\pi\Omega_0)^{3/2}$ and $C=(8-5\sqrt2)/6\sqrt\pi$, in atomic units. Here $\Omega=2\pi/h$, $T=t_N+h/2$, $A(h)$ and $B(h)=Ce^{-3T/2}$ are the discretisation and tight-cut errors, and $d$, $d_\infty$, $d_{\rm cut}$, $D$ are distances in the norm $\|\nabla\cdot\|$. The program asserts the integral representation and the Gaussian kernels against quadrature, the Poisson-summation, Beta–Gamma and cut formulas against explicit 50-digit sums, the asymptotic error against finite bases with $N=10$ to $160$, and the asymptotic best step against the numerical minimiser of $A+B$. It also asserts the infinite-lattice and Szegő distance formulas against Gram-matrix projections, the limits $d_\infty^2/D^2\to\frac12+\frac2{3\pi}$ and $d_{\rm cut}^2\propto h^{3/2}$, the coercivity bound $3/28$, the upper and lower bounds on Ritz energies, and the $Z^2$ scaling for He$^+$ against pyscf integrals. The output shows the asymptotic formula within 2% of the explicit error for the five $N$ tested, owing to a cancellation among larger first-order corrections, and a slope of 5.4418 against $\pi\sqrt3=5.4414$ once the power $\Omega_0^{9/4}$ is removed. Ritz errors with $t_0$ and $h$ re-optimised are 2.5 and 3.1 times smaller than the trapezoidal ones at $N=10$ and $20$, a gain that comes partly from the free coefficients and partly from the changed exponents, and their raw slope between $N=20$ and $30$ is 4.92. For He$^+$ with ten functions the energy is $-1.999980448$ hartree.

## Numerical check

```python
# Result: exp(-r) = int v(t) exp(-e^t r^2) dt, v = exp(-t/2 - e^-t/4)/(2 sqrt(pi)).
# Trapezoidal rule t_k = t0 + k h (k=1..N) gives an even-tempered basis. For
# H = -lap/2 - 1/r (atomic units) the energy error is dE ~ N^(9/8) exp(-pi sqrt(3N)),
# and free (Ritz) coefficients lower it by at most a power of N.
# Om = 2 pi/h, T = t_N + h/2, q = exp(-3h/4). G,S,V: gradient, overlap, 1/r forms.
# d2: squared gradient-norm distance of exp(-r) from a span of Gaussians.
import numpy as np, mpmath as mp
from numpy import pi, sqrt, exp, log
from scipy.special import loggamma as lg, logsumexp
from scipy.linalg import eigh, solve, null_space
from scipy.optimize import minimize, minimize_scalar
from scipy.constants import physical_constants
from pyscf import gto
mp.mp.dps = 50
EV = physical_constants['Hartree energy in eV'][0]
def close(a, b, tol): assert abs(float(a/b) - 1) < tol, (a, b)
def v(t): return mp.exp(-t/2 - mp.exp(-t)/4)/(2*mp.sqrt(mp.pi))
def lattice(t0, h, k1, k2): return [mp.mpf(t0) + k*mp.mpf(h) for k in range(k1, k2 + 1)]
def forms(t, c):  # explicit high-precision double sums
    a = [mp.exp(x) for x in t]; G = S = V = mp.mpf(0)
    for i in range(len(a)):
        for j in range(i + 1):
            p = a[i] + a[j]; w = c[i]*c[j]*(1 if i == j else 2)/p; s = w/mp.sqrt(p)
            S += s; G += s*a[i]*a[j]/p; V += w
    return 6*mp.pi**1.5*G, mp.pi**1.5*S, 2*mp.pi*V
def trap(t, h): return forms(t, [mp.mpf(h)*v(x) for x in t])
def X(f): return f[0]/2 + f[1]/2 - f[2]
def alias(h, t0, M=4):  # Beta-Gamma double sum over aliases
    Om = 2*pi/h; G = S = V = 0
    ms = [m for m in range(-M, M + 1) if m]
    for m in ms:
        for n in ms:
            k = 1j*(n - m)*Om; ph = k*(t0 + log(4))
            b2 = lg(2 - 1j*m*Om) + lg(2 + 1j*n*Om) - lg(4 + k) + ph
            b3 = lg(1.5 - 1j*m*Om) + lg(1.5 + 1j*n*Om) - lg(3 + k) + ph
            G += 12*sqrt(pi)*exp(b2 + lg(1.5 + k)); S += 8*sqrt(pi)*exp(b2 + lg(2.5 + k))
            V += 8*exp(b3 + lg(2 + k))
    return G.real, S.real, V.real
def A(h):
    O = 2*pi/h
    return 2*(pi*O*(1 + O*O)/np.sinh(pi*O) - (1 + 4*O*O)/np.cosh(pi*O))
C = (8 - 5*sqrt(2))/(6*sqrt(pi))
def Ch(h):
    d = np.arange(-int(40/h), int(40/h) + 1)
    s = np.sum(exp(-.75*h*abs(d))*(2*np.cosh(d*h/2))**-2.5)
    return 3*h*h/(4*sqrt(pi))*s/(2*np.sinh(.75*h))
# integral representation and Gaussian kernels by quadrature
for r in (0.1, 1, 4):
    close(mp.quad(lambda t: v(t)*mp.exp(-mp.exp(t)*r*r), [-9, -5, -3, -1, 1, 3, 5, 7, 12]), mp.exp(-r), 1e-12)
tt, cc = [mp.mpf(-1), mp.mpf('0.4')], [1, -0.7]
f0 = lambda r: sum(c*mp.exp(-mp.exp(t)*r*r) for t, c in zip(tt, cc))
f1 = lambda r: sum(-2*c*mp.exp(t)*r*mp.exp(-mp.exp(t)*r*r) for t, c in zip(tt, cc))
for val, fn in zip(forms(tt, cc), (lambda r: (r*f1(r))**2, lambda r: (r*f0(r))**2, lambda r: r*f0(r)**2)):
    close(val, 4*mp.pi*mp.quad(fn, [0, 1, 3, 6, 14]), 1e-12)
# pointwise Poisson summation, h = 1
O = 2*mp.pi; t0 = mp.mpf('0.3'); t = lattice(t0, 1, -10, 110)
for r in (mp.mpf(0), mp.mpf('0.7')):
    err = sum(v(x)*mp.exp(-mp.exp(x)*r*r) for x in t) - mp.exp(-r)
    F = (lambda w: 4**(1j*w)*mp.gamma(.5 + 1j*w)) if r == 0 else (lambda w: (2*r)**(.5 + 1j*w)*mp.besselk(.5 + 1j*w, r))
    close(err, sum(2*mp.re(mp.expj(m*O*t0)*F(m*O)) for m in (1, 2, 3, 4))/mp.sqrt(mp.pi), 1e-9)
    print(f"h=1 t0=0.3 r={float(r):.1f} bohr: trapezoid error {float(err):.5e}")
close(abs(mp.gamma(.5 + 1j*O))/mp.sqrt(mp.pi), 1/mp.sqrt(mp.cosh(mp.pi*O)), 1e-12)
# energy error of the untruncated rule
for h in (1.0, 0.5):
    f = trap(lattice(0.3, h, -int(8/h), int(36/h)), h)
    close(X(f), X(alias(h, 0.3)), 1e-6); close(X(f)/f[1], A(h), 6*(4*pi/h)**-1.5)
    print(f"h={h}: dE explicit {float(X(f)/f[1]):.5e}, alias sum {X(alias(h,.3))/pi:.5e}, A {A(h):.5e} hartree")
# tight cut
h, T = 0.25, 10.0; t = lattice(T - h/2, h, 1, 96); f = trap(t, h)
close(f[0]/(2*pi), Ch(h)*exp(-1.5*T), 1e-4); close(f[2], (1 - pi/4)*exp(-2*T), 1e-2)
close(Ch(0.01), C, 1e-4)
close(h*sum(v(x) for x in lattice(T - h/2, h, 1, 300)), exp(-T/2)/sqrt(pi), 2e-3)
print(f"C = {C:.6f}, C_h(h=1) = {Ch(1.0):.6f}, C_h(h=0.25) = {Ch(.25):.6f}")
print(f"c(energy)=pi*sqrt3 = {pi*sqrt(3):.4f}, c(nucleus)=pi/sqrt2 = {pi/sqrt(2):.4f}")
# finite trapezoidal bases
print("trapezoid: N, h, h0(1+eps), dE explicit, A+B, asymptotic (hartree)")
res = {}
for N in (10, 20, 40, 80, 160):
    B = lambda h: C*(6*pi**2/h)**1.5*exp(-1.5*(N + .5)*h)
    h = minimize_scalar(lambda h: log(A(h) + B(h)), bounds=(.15, 2), method='bounded').x
    O0 = sqrt(3*(N + .5)); A0 = 4*pi*O0**3; B0 = C*(3*pi*O0)**1.5
    hp = 2*pi/O0*(1 + log(B0/A0)/(2*pi*O0)); asy = 2*sqrt(A0*B0)*exp(-pi*O0)
    t0 = -log(6*pi**2/h); T = t0 + (N + .5)*h
    f = trap(lattice(t0, h, 1, N), h); dE = float(X(f)/f[1]); res[N] = (t0, h, dE, O0)
    close(dE, X(alias(h, t0))/pi + Ch(h)*exp(-1.5*T), .05 if N == 10 else .015)
    close(dE, A(h) + B(h), .12); close(dE, asy, .2 if N < 80 else .06); close(h, hp, .03)
    print(f"  {N:3d} {h:.4f} {hp:.4f} {dE:.4e} {A(h)+B(h):.4e} {asy:.4e}")
    if N == 20:
        lo = X(trap(lattice(t0, h, -5, 0), h)); close(lo, X(trap(lattice(t0, h, 0, 0), h)), 1e-4)
        assert lo/pi < A(h)*exp(-pi**2/h)
        ex = (f"N=20: Om0={O0:.4f} h0={2*pi/O0:.4f} A0={A0:.1f} B0={B0:.2f} hartree\n"
              f"N=20: Om={2*pi/h:.4f} ratio e^h={exp(h):.4f} t0={t0:.4f} T={T:.4f}\n"
              f"N=20: exponents {exp(t0+h):.5f} to {exp(t0+N*h):.1f} bohr^-2\n"
              f"N=20: A={A(h):.4e} B={B(h):.4e} diffuse={float(lo)/pi:.3e} hartree; dE={dE*EV:.3e} eV")
print(ex)
a, b = res[80], res[160]; dx = (b[3] - a[3])/sqrt(3)
sl = (log(a[2]/a[3]**2.25) - log(b[2]/b[3]**2.25))/dx
assert abs(sl - pi*sqrt(3)) < .02
print(f"slope N=80->160: raw {log(a[2]/b[2])/dx:.4f}, power removed {sl:.4f}")
# distances in the gradient norm
def moments(s):  # int r^n exp(-s r^2 - r) dr, n = 2, 3
    s = mp.mpf(s); I0 = mp.sqrt(mp.pi/(4*s))*mp.exp(1/(4*s))*mp.erfc(1/(2*mp.sqrt(s)))
    I1 = (1 - I0)/(2*s); I2 = (I0 - I1)/(2*s); return I2, (2*I1 - I2)/(2*s)
close(moments(.3)[1], mp.quad(lambda r: r**3*mp.exp(-mp.mpf(.3)*r*r - r), [0, 2, 6, 25]), 1e-12)
kern = lambda t, u: 6*pi**1.5*(2*np.cosh((t[:, None] - u)/2))**-2.5
def d2_gram(t):
    b = np.array([float(8*mp.pi*mp.mpf(s)**1.25*moments(s)[1]) for s in exp(t)])
    return pi - b @ solve(kern(t, t), b, assume_a='pos')
lnK = lambda w: log(8*pi) + 2*lg(1.25 + 1j*w).real
def d2_inf(h, t0):
    O = 2*pi/h; M = int(O/.03); j = np.arange(-3, 4)[:, None]
    w = (np.arange(M) + .5)*O/M - O/2 + j*O
    K = exp(lnK(w)); c = exp(1j*j*O*t0 + (.75 + 1j*w)*log(4) + lg(.75 + 1j*w))/(2*sqrt(pi))
    s = sum(K[x]/K.sum(0)*K[y]*abs(c[x] - c[y])**2 for x in range(7) for y in range(x))
    return s.mean()*O/(2*pi)
def d2_cut(h):  # per exp(-3T/2)
    M = int(200/h); th = (np.arange(M) + .5)*2*pi/M - pi; q = exp(-.75*h)
    lnG = logsumexp(lnK((th + 2*pi*np.arange(-3, 4)[:, None])/h), axis=0) - log(h)
    return h*h*exp(np.mean((1 - q*q)/(1 - 2*q*np.cos(th) + q*q)*lnG))/(8*pi*np.sinh(.75*h))
for h in (1.2, 0.8):
    g = d2_gram(.3 + h*np.arange(-int(15/h), int(26/h))); close(g, d2_inf(h, .3), 1e-4)
    lo, up = -h*(np.arange(int(26/h)) + .5), h*(np.arange(int(30/h)) + .5)
    c = h*exp(-.75*up)/(2*sqrt(pi)); b = kern(lo, up) @ c
    g2 = c @ kern(up, up) @ c - b @ solve(kern(lo, lo), b, assume_a='pos'); close(g2, d2_cut(h), 1e-5)
    print(f"h={h}: d_inf^2 Gram {g:.5e} formula {d2_inf(h,.3):.5e}, D^2 {alias(h,.3)[0]:.5e} bohr")
    print(f"h={h}: d_cut^2 e^(3T/2) Gram {g2:.6f} Szego {d2_cut(h):.6f}, raw tail {2*pi*Ch(h):.6f} bohr")
fr = d2_inf(.1, .3)/alias(.1, .3, 1)[0]; assert abs(fr - .5 - 2/(3*pi)) < .02
pw = log(d2_cut(.02)/d2_cut(.01))/log(2); assert abs(pw - 1.5) < .05
print(f"d_inf^2/D^2 at h=0.1: {fr:.4f}, limit {.5+2/(3*pi):.4f}; power of h in d_cut^2: {pw:.4f}")
h, T = .8, 6.0; g = d2_gram(T - h/2 - h*np.arange(28)); m = d2_inf(h, T - h/2) + d2_cut(h)*exp(-1.5*T)
close(g, m, .05)
print(f"h=0.8 T=6 half lattice: d^2 {g:.4e}, d_inf^2+d_cut^2 {m:.4e} bohr")
# coercivity and Ritz energies
def mats(t):
    a = exp(t); p = a[:, None] + a; S = pi**1.5*p**-1.5; G = 6*np.outer(a, a)*S/p
    n = 1/sqrt(np.diag(G/2 + S)); nn = np.outer(n, n)
    return G*nn, S*nn, 2*pi/p*nn, n
t = -7 + .8*np.arange(25); G, S, V, n = mats(t)
Q = null_space((n*np.array([float(moments(s)[0]) for s in exp(t)]))[None, :])
lam = eigh(Q.T @ (G/2 - V + S/2) @ Q, Q.T @ G @ Q, eigvals_only=True)[0]; assert lam > 3/28
print(f"coercivity: min <H+1/2>/|grad|^2 = {lam:.4f}, bound 3/28 = {3/28:.4f}")
def ritz(t0, h, N):
    G, S, V, n = mats(t0 + h*np.arange(1, N + 1)); x = eigh(S, G/2 - V + S)[1][:, -1]
    return x @ (G/2 - V + S/2) @ x/(x @ S @ x), x*n
def obj(p, N):
    if p[1] < .35: return 0.
    return log(max(ritz(p[0], p[1], N)[0], 1e-14))
for N in (10, 20): assert 0 < ritz(res[N][0], res[N][1], N)[0] < res[N][2]
print("Ritz optimum: N, h, smallest exponent (bohr^-2), dE, lower bound (hartree)")
rz = {}
for N in (10, 20, 30):
    o = min((minimize(obj, [s, 3.1/sqrt(N)], args=(N,), method='Nelder-Mead',
             options=dict(xatol=1e-4, fatol=1e-4, maxiter=400)) for s in (-3.5, -4.2)), key=lambda o: o.fun)
    t0, h = o.x; t = t0 + h*np.arange(1, N + 1)
    f = forms([mp.mpf(x) for x in t], [mp.mpf(x) for x in ritz(t0, h, N)[1]])
    dE = float(X(f)/f[1]); rz[N] = (t, dE); close(dE, exp(o.fun), 1e-2)
    d2 = d2_gram(t); x0 = 3*d2/28; lb = x0/(pi + 8*x0/3)
    assert lb < dE and d2 > d2_inf(h, t0) and (N not in res or dE < res[N][2])
    assert sqrt(d2) > .97*sqrt(d2_cut(h)*exp(-1.5*(t[-1] + h/2))) - sqrt(alias(h, t0)[0])
    print(f"  {N} {h:.4f} {exp(t[0]):.5f} {dE:.4e} {lb:.4e}")
sl = log(rz[20][1]/rz[30][1])/(sqrt(30) - sqrt(20)); assert abs(sl - pi*sqrt(3)) < .8
print(f"Ritz raw slope N=20->30: {sl:.4f}")
mol = gto.M(atom='He 0 0 0', charge=1, spin=1, verbose=0,
            basis={'He': [[0, [4*float(s), 1.0]] for s in exp(rz[10][0])]})
E = eigh(mol.intor('int1e_kin') + mol.intor('int1e_nuc'), mol.intor('int1e_ovlp'), eigvals_only=True)[0]
assert abs(E + 2 - 4*rz[10][1]) < 1e-9
print(f"He+ N=10: exponents {4*exp(rz[10][0][0]):.5f} to {4*exp(rz[10][0][-1]):.1f} bohr^-2")
print(f"He+ N=10: E = {E:.9f} hartree, error {E+2:.4e} hartree = {(E+2)*EV:.4e} eV")
print("every check passed")
```

Running it gives:

```
h=1 t0=0.3 r=0.0 bohr: trapezoid error -1.44468e-04
h=1 t0=0.3 r=0.7 bohr: trapezoid error -1.36066e-04
h=1.0: dE explicit 6.59564e-06, alias sum 6.58438e-06, A 6.84979e-06 hartree
h=0.5: dE explicit 1.60781e-13, alias sum 1.60781e-13, A 1.61494e-13 hartree
C = 0.087349, C_h(h=1) = 0.085488, C_h(h=0.25) = 0.087227
c(energy)=pi*sqrt3 = 5.4414, c(nucleus)=pi/sqrt2 = 2.2214
trapezoid: N, h, h0(1+eps), dE explicit, A+B, asymptotic (hartree)
   10 0.9958 0.9864 1.2227e-05 1.2572e-05 1.2023e-05
   20 0.7285 0.7249 2.3521e-08 2.3870e-08 2.3161e-08
   40 0.5286 0.5272 2.3004e-12 2.3227e-12 2.2803e-12
   80 0.3812 0.3806 3.4084e-18 3.4210e-18 3.3882e-18
  160 0.2736 0.2734 1.3586e-26 1.3576e-26 1.3528e-26
N=20: Om0=7.8422 h0=0.8012 A0=6060.7 B0=55.50 hartree
N=20: Om=8.6247 ratio e^h=2.0720 t0=-4.3980 T=10.5366
N=20: exponents 0.02549 to 26168.9 bohr^-2
N=20: A=1.1922e-08 B=1.1948e-08 diffuse=1.203e-15 hartree; dE=6.400e-07 eV
slope N=80->160: raw 5.2318, power removed 5.4418
h=1.2: d_inf^2 Gram 3.51421e-04 formula 3.51421e-04, D^2 4.28971e-04 bohr
h=1.2: d_cut^2 e^(3T/2) Gram 0.338961 Szego 0.338961, raw tail 0.532420 bohr
h=0.8: d_inf^2 Gram 2.73393e-07 formula 2.73393e-07, D^2 3.76478e-07 bohr
h=0.8: d_cut^2 e^(3T/2) Gram 0.229665 Szego 0.229665, raw tail 0.541204 bohr
d_inf^2/D^2 at h=0.1: 0.7221, limit 0.7122; power of h in d_cut^2: 1.4938
h=0.8 T=6 half lattice: d^2 2.8614e-05, d_inf^2+d_cut^2 2.8623e-05 bohr
coercivity: min <H+1/2>/|grad|^2 = 0.2597, bound 3/28 = 0.1071
Ritz optimum: N, h, smallest exponent (bohr^-2), dE, lower bound (hartree)
  10 0.9512 0.07482 4.8881e-06 8.9121e-07
  20 0.7036 0.04577 7.6188e-09 1.3920e-09
  30 0.5872 0.02740 5.4142e-11 9.6926e-12
Ritz raw slope N=20->30: 4.9217
He+ N=10: exponents 0.29928 to 1562.9 bohr^-2
He+ N=10: E = -1.999980448 hartree, error 1.9552e-05 hartree = 5.3205e-04 eV
every check passed
```
